\section*{Why a One-Nanosecond Si-H Stretch Can Stay Coherent for Two}

\section{Two clocks in one bond}

A silicon-hydrogen bond is prepared with equal weight in the two lowest levels of its stretch vibration. The excited population and the coherence magnitude both start at 0.500. After 1 ns, at zero temperature and with no random disturbance of the frequency, the population is 0.184 but the coherence is still 0.303. The coherence falls to 0.184 at 2 ns, when the population is down to 0.068. One relaxation process drives both decays, yet one takes twice as long as the other.

The belief at issue is that a vibration with a population lifetime of one nanosecond also has a coherence time of one nanosecond. It has a reasonable argument behind it. Coherence between levels 0 and 1 needs an excited component, and if that component is lost with a time constant $T_1$, the coherence should seem to go with it. Spectroscopy appears to agree: the angular full width of the cold absorption line is $1/T_1$, so the inverse width is again one nanosecond.

Both arguments contain a true statement. The first fails because population and coherence depend differently on the excited amplitude. The second fails because the coherence time is the inverse of the half width, not of the full width.

\section{What is being measured}

Let $|0\rangle$ and $|1\rangle$ be the lowest two stretch levels and $\rho$ the density matrix of the stretch, obtained by averaging over everything else. The excited population is $\rho_{11}$ and the coherence is $\rho_{10}$. For exponential decay, define
\begin{equation}
\rho_{11}(t)=\rho_{11}(0)e^{-t/T_1},\qquad
|\rho_{10}(t)|=|\rho_{10}(0)|e^{-t/T_2}.
\end{equation}
Thus $T_2$ is the time in which the magnitude of the coherence falls by a factor $e$. It is not a moment at which coherence ends. The squared magnitude has the time constant $T_2/2$, so a statement about coherence time must say which quantity is meant.

For an isolated bond in the state $c_0|0\rangle+c_1|1\rangle$,
\begin{equation}
\rho_{11}=|c_1|^2,\qquad \rho_{10}=c_1c_0^* .
\end{equation}
The population contains the excited amplitude twice, the coherence once. If $c_1$ shrinks while $c_0$ stays fixed, the coherence decays at half the rate of the population. It remains to show that relaxation into a cold environment acts in this way.

\section{Relaxation from the Schrödinger equation}

The excited stretch can give its energy to other vibrations. Let $|0,k\rangle$ denote the stretch in level 0 with the emitted quanta in configuration $k$, and let $|\mathrm{v}\rangle$ denote the environment without quanta. The stretch starts in its lowest two levels, so the state is
\begin{equation}
|\Psi\rangle=c_0|0,\mathrm{v}\rangle+c_1|1,\mathrm{v}\rangle
+\sum_k c_k|0,k\rangle .
\end{equation}
Set $\hbar=1$ and remove the free phases of levels 0 and 1. Let $\Delta_k$ be the energy of $|0,k\rangle$ relative to $|1,\mathrm{v}\rangle$ and $g$ a real coupling, equal for all configurations near resonance. Terms that create a stretch quantum and environmental quanta together are dropped. The relaxation rate is $2.5\times10^{-6}$ of the stretch angular frequency, so these far-off-resonant terms are small corrections. The state $|0,\mathrm{v}\rangle$ then has nowhere to go and $c_0$ is constant. The other amplitudes obey
\begin{align}
i\dot c_1&=g\sum_k c_k,\\
i\dot c_k&=\Delta_k c_k+gc_1 .
\end{align}
Since $c_k(0)=0$, the second equation integrates to
\begin{equation}
c_k(t)=-ig\int_0^t e^{-i\Delta_k(t-t')}c_1(t')\,dt' .
\end{equation}
Insert this in the first equation, written as $\dot c_1=-ig\sum_kc_k$. The factor $(-i)^2=-1$ gives
\begin{equation}
\dot c_1=-g^2\int_0^t\sum_k e^{-i\Delta_k(t-t')}c_1(t')\,dt' .
\end{equation}
Let the configurations be closely spaced by $\varepsilon$ over a symmetric band much wider than the decay rate. Then
\begin{equation}
\sum_k e^{-i\Delta_k\tau}\simeq\frac1\varepsilon
\int_{-\infty}^{\infty}e^{-i\Delta\tau}\,d\Delta
=\frac{2\pi}{\varepsilon}\delta(\tau).
\end{equation}
The peak sits at the end $t'=t$ of the time integral, so half of its area counts:
\begin{equation}
\dot c_1=-\frac{\pi g^2}{\varepsilon}c_1
=-\frac{\gamma}{2}c_1,\qquad
\gamma=\frac{2\pi g^2}{\varepsilon}.
\end{equation}
Therefore $c_1(t)=c_1(0)e^{-\gamma t/2}$.

Now average over the environment. Different environmental configurations are orthogonal, so a decayed component $|0,k\rangle$ cannot combine with $|1,\mathrm{v}\rangle$ to give stretch coherence. It adds to the ground population alone:
\begin{align}
\rho_{11}&=|c_1|^2=\rho_{11}(0)e^{-\gamma t},\\
\rho_{10}&=c_1c_0^*=\rho_{10}(0)e^{-\gamma t/2},\\
\rho_{00}&=|c_0|^2+\sum_k|c_k|^2 .
\end{align}
Comparison with the definitions gives
\begin{equation}
T_1=\frac1\gamma,\qquad T_2=\frac2\gamma=2T_1 .
\label{eq:main}
\end{equation}
For $T_1=1$ ns, $T_2=2$ ns.

The opening numbers follow at once. At 1 ns the population is $0.5e^{-1}=0.184$ and the coherence is $0.5e^{-1/2}=0.303$. A direct solution with 1201 environmental states spread over 400 rad/ns, and $g$ set for $\gamma=1$ ns$^{-1}$, gave decay rates of 1.002 and 0.501 ns$^{-1}$ between 1 and 4 ns.

There is also a picture in terms of individual bonds. At 1 ns a fraction $0.500-0.184=0.316$ of them has emitted its energy and carries no coherence. The remaining 0.684 is in a superposition, but one that now leans towards level 0. Its coherence per surviving member is $0.303/0.684=0.443$, not far below the initial 0.500. The belief treats the loss of excited population as an equal fractional loss of coherence and overlooks the surviving ground component.

\section{Two nanoseconds is a ceiling}

The factor of two is also the largest one compatible with this population decay. A density matrix has no negative eigenvalues, so its two-level determinant cannot be negative:
\begin{equation}
|\rho_{10}|^2\le\rho_{11}\rho_{00}\le\rho_{11},
\end{equation}
where the last step uses $\rho_{00}\le1$. With exponential decays this becomes
\begin{equation}
|\rho_{10}(0)|^2e^{-2t/T_2}\le\rho_{11}(0)e^{-t/T_1}.
\end{equation}
If $2/T_2$ were smaller than $1/T_1$, the left side would eventually exceed the right side for any nonzero initial coherence. Hence $T_2\le2T_1$. Zero-temperature relaxation without other disturbances reaches the bound. When the excited population decays to zero, a measured $T_1$ therefore gives an upper limit on $T_2$, not its value.

\section{Why the linewidth seems to say one nanosecond}

The absorption line follows from the Fourier transform of the decaying coherence. At angular offset $\Omega$ from the line centre,
\begin{align}
S(\Omega)&\propto\operatorname{Re}\int_0^\infty
e^{i\Omega t-t/T_2}\,dt
=\operatorname{Re}\frac{1}{1/T_2-i\Omega}\\
&=\frac{1/T_2}{\Omega^2+1/T_2^2}.
\end{align}
The height is half its maximum at $\Omega=\pm1/T_2$, so the full width is $2/T_2$. With $T_2=2T_1$ this equals $1/T_1$. The inverse full width is thus the population lifetime, while the inverse half width is the coherence time. In wavenumbers, where 1 cm$^{-1}$ corresponds to 188.37 rad/ns, the cold full width is $1/188.37=0.0053$ cm$^{-1}$.

The equality between full width and $1/T_1$ belongs to this relaxation-limited case. Pure dephasing by a fluctuating frequency broadens the line, so the inverse full width falls below the population lifetime: slightly if the dephasing is weak, greatly if it is strong.

\section{Adding a warm neighbour}

Suppose a low-frequency vibration shifts the stretch angular frequency by $\delta$ for each quantum it holds. Its energy is damped at rate $\kappa$, and its mean thermal occupation is $n$. Quanta come and go at random, so the phase of the stretch wanders without any loss of stretch energy. This is pure dephasing.

Let $p_m$ be the part of $\rho_{10}$ for which the neighbour holds $m$ quanta. A mode with $m$ quanta loses one at rate $\kappa(n+1)m$ and gains one at rate $\kappa n(m+1)$. Including the stretch relaxation,
\begin{align}
\dot p_m={}&\kappa(n+1)[(m+1)p_{m+1}-mp_m]\nonumber\\
&+\kappa n[mp_{m-1}-(m+1)p_m]
-\left(i\delta m+\frac\gamma2\right)p_m .
\end{align}
The term $\gamma/2$ is the same for every $m$, so it contributes a common factor $e^{-\gamma t/2}$. For the rest, try $p_m=z^me^{\lambda t-\gamma t/2}$. Division by this expression gives
\begin{align}
\lambda={}&\kappa(n+1)[(m+1)z-m]\nonumber\\
&+\kappa n\left[\frac mz-(m+1)\right]-i\delta m .
\end{align}
This must hold for every $m$. The terms without $m$ and those proportional to $m$ give separately
\begin{align}
\lambda&=\kappa(n+1)z-\kappa n,\\
0&=(n+1)z+\frac nz-(2n+1)-ix,\qquad x=\frac\delta\kappa .
\end{align}
Multiplying the second line by $z$ gives a quadratic equation, whose relevant root is
\begin{equation}
z=\frac{2n+1+ix-R}{2(n+1)},\qquad
R^2=(2n+1+ix)^2-4n(n+1).
\end{equation}
Since $(2n+1)^2-4n(n+1)=1$, this is
\begin{equation}
R^2=1+2ix(2n+1)-x^2=(1+ix)^2+4ixn .
\end{equation}
The root with $\operatorname{Re}R>0$ is chosen because at $x=0$ it gives $z=n/(n+1)$, the thermal distribution, and $\lambda=0$. Substitution in the equation for $\lambda$ yields $\lambda=\kappa(1+ix-R)/2$. Its imaginary part moves the line; its real part damps the coherence:
\begin{equation}
\frac1{T_2}=\frac1{2T_1}+\Gamma_\phi,\qquad
\Gamma_\phi=\frac\kappa2(\operatorname{Re}R-1).
\label{eq:sum}
\end{equation}
This is the rate after a short initial adjustment of the neighbour, so $T_2$ is here the time constant of the long-time decay. For the parameters used below, the time to fall by a factor $e$ from the moment of preparation is longer by less than 1 ps: 0.036 ns instead of 0.035 ns at 300 K.

Two limits show what the formula means. At zero temperature $n=0$, hence $R=1+ix$ and $\Gamma_\phi=0$ for any coupling $\delta$: an empty mode that stays empty supplies no noise. For weak coupling, write $R=\sqrt{1+u}$ with $u=2ix(2n+1)-x^2$ and use $R\simeq1+u/2-u^2/8$. To order $x^2$,
\begin{align}
\operatorname{Re}R-1&\simeq-\frac{x^2}{2}+\frac{x^2(2n+1)^2}{2}
=2x^2n(n+1),\\
\Gamma_\phi&\simeq\frac{\delta^2n(n+1)}{\kappa}.
\end{align}
A shorter-lived neighbour dephases the stretch less in this limit, because each frequency excursion has less time to build up phase.

Equation~\eqref{eq:sum} also shows when the belief gives the right number: $T_2=T_1$ requires $\Gamma_\phi=1/(2T_1)$. That is a coincidence of two rates, not a consequence of relaxation.

\section{The bond at 77 K and 300 K}

Take a stretch at 2100 cm$^{-1}$ that relaxes into three bend quanta of 630 cm$^{-1}$ and one phonon. Energy conservation leaves $2100-3\times630=210$ cm$^{-1}$ for the phonon. The dephasing neighbour is also placed at 210 cm$^{-1}$, with a lifetime of 1 ps and a shift of 1 cm$^{-1}$ per quantum. Thus $\kappa=1000$ ns$^{-1}$, $\delta=188.37$ rad/ns and $x=0.188$.

Heat also shortens $T_1$, because quanta already present stimulate emission. For the phonon the enhancement is $1+n_p$. For three quanta emitted into one bend mode holding $m$ quanta, it is $(m+1)(m+2)(m+3)/6$ relative to an empty mode. With thermal weights $(1-q)q^m$,
\begin{equation}
(1-q)\sum_{m=0}^{\infty}\frac{(m+1)(m+2)(m+3)}6q^m
=\frac{1-q}{(1-q)^4}=(1+n_b)^3,
\end{equation}
since $1+n_b=1/(1-q)$. At 300 K, $n_b=0.0512$ and $n_p=0.5755$, so the rate rises by $1.0512^3\times1.5755=1.83$ and $T_1$ falls from 1 ns to 0.546 ns. This single lifetime assumes that the bend and phonon occupations are refreshed much faster than the stretch decays. Thermal excitation back up the stretch has $4.2\times10^{-5}$ of the downward rate and is neglected.

The dephasing rate at 300 K is 27.3 ns$^{-1}$. Hence
\begin{equation}
\frac1{T_2}=\frac1{2(0.546)}+27.3=28.2\ \mathrm{ns}^{-1},
\qquad T_2=0.035\ \mathrm{ns}.
\end{equation}
The weak-coupling estimate would be 32.2 ns$^{-1}$, which is 18\% above the full formula. Although $x$ is small, the expansion contains $2x(2n+1)=0.81$, which is not.

At 77 K the competition is close. There $T_1=0.980$ ns, the relaxation part is $1/(2\times0.980)=0.510$ ns$^{-1}$, and dephasing adds 0.702 ns$^{-1}$. The sum gives $T_2=0.82$ ns. A master equation for the stretch and its neighbour together, with these parameters, gave the same $T_2$ as Eq.~\eqref{eq:sum} to the digits quoted at both temperatures, and 2.00 ns at 0 K.

In this model, dephasing reaches one tenth of the relaxation part at 46 K, and $T_2$ equals $T_1$ at 71 K. These temperatures depend on the cold $T_1$ and on the chosen wavenumber, shift and lifetime of the neighbour.

\section{Many bonds and an echo}

A sample may contain bonds with different but constant frequencies. If their angular offsets $\Delta$ have a Gaussian distribution of standard deviation $\sigma$, the average phase factor is
\begin{equation}
\langle e^{-i\Delta t}\rangle=e^{-\sigma^2t^2/2}.
\end{equation}
For a full width of 10 cm$^{-1}$, $\sigma=10\times188.37/2.355=800$ rad/ns. The summed signal at 0 K then falls by a factor $e$ in about $\sqrt2/\sigma=1.8$ ps, although each bond still has $T_2=2$ ns.

An ideal pulse that exchanges levels 0 and 1 at time $t/2$ separates the two effects. It turns the accumulated phase $-\Delta t/2$ into $+\Delta t/2$, and the second half of the evolution cancels it. Relaxation is not undone: each half contributes $e^{-\gamma t/4}$, so the echo decays as $e^{-t/(2T_1)}$. In a calculation with $\sigma=1.5$ rad/ns and $t=1.5$ ns, the free signal was 0.080 of the value set by relaxation alone, while the echo recovered all of it to four digits.

\section{What this means at a silicon interface}

The stretch and bend wavenumbers are rough typical values for hydrogen on silicon, and a cold lifetime near 1 ns is of the order found on well-ordered silicon surfaces. It should not be carried over unexamined to a disordered Si/SiO$_2$ interface. The neighbour's wavenumber, shift and lifetime and the 10 cm$^{-1}$ spread are model choices. The zero-temperature assumption fails in a device at room temperature: in the model, warming to 300 K shortens the coherence time from 2 ns to 0.035 ns. Dephasing by the thermally occupied bend is also left out. With a bend lifetime of 1 ps and a shift of 5 cm$^{-1}$ per bend quantum, it would add more than 20 ns$^{-1}$ at 300 K, so the model's 0.035 ns is not a prediction for a real bond. Fluctuating oxide fields and carrier currents could add further dephasing.

The distinction matters when bond damage is modelled through repeated vibrational excitation by carriers. Suppose incoherent impacts raise the stretch from level 0 to level 1 at a rate $r$ far below $1/T_1$ but far above the thermal upward rate, which at 300 K is $4.2\times10^{-5}/T_1$. In the steady state $rN_0=N_1/T_1$, so
\begin{equation}
\frac{N_1}{N_0}=rT_1 .
\end{equation}
The relevant time is $T_1$, whatever the coherence does. At 300 K the model line of a single bond, without the static spread, has a full width of 0.30 cm$^{-1}$. Reading its inverse as a population lifetime gives 0.0177 ns instead of 0.546 ns. For the same $r$, the excited fraction would be underestimated by a factor $0.546/0.0177=31$.

The remedy is to measure the two times separately: $T_1$ from the return of population, and $T_2$ from an echo if the bonds differ in frequency. Their comparison then carries information: in a cold two-level stretch that exchanges no energy with neighbouring bonds, a shortfall of the echo $T_2$ below $2T_1$ measures the pure dephasing that the echo does not undo. Frequency changes much slower than the echo time are largely undone, as a static spread is, so the echo can miss most of the dephasing they cause in the free signal. Where bonds do exchange energy, the echo can decay faster even if no frequency fluctuates, because the pulse does not reverse the exchange. The values behind these comparisons are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Input cold population lifetime T1: 1.00 ns
Input stretch wavenumber: 2100 cm^-1
Input bend wavenumber: 630 cm^-1
Phonon and dephasing-mode wavenumber: 210 cm^-1
Input dephasing-mode lifetime: 1.0 ps
Input stretch shift per mode quantum: 1.0 cm^-1
Input static spread, full width: 10 cm^-1
Angular frequency per cm^-1: 188.37 rad/ns
Ratio gamma / stretch angular frequency: 2.53e-06
Continuum model, population rate: 1.002 1/ns
Continuum model, coherence rate: 0.501 1/ns
Continuum model, T2: 2.00 ns
Formula at 1 ns, excited population: 0.184
Formula at 1 ns, coherence magnitude: 0.303
Continuum model at 1 ns, population: 0.184
Continuum model at 1 ns, coherence: 0.304
Formula at 2 ns, excited population: 0.068
Formula at 2 ns, coherence magnitude: 0.184
Continuum model at 2 ns, population: 0.068
Continuum model at 2 ns, coherence: 0.184
Spectrum at offset 1/(2 T1), relative to peak: 0.501
Cold linewidth, full width: 0.00531 cm^-1
Master equation at 0 K, T2: 2.000 ns
77 K, low-mode occupation: 0.0202
77 K, T1: 0.980 ns
77 K, pure dephasing rate: 0.702 1/ns
77 K, weak-coupling dephasing estimate: 0.730 1/ns
77 K, T2 from formula: 0.8248 ns
77 K, T2 from master equation: 0.8248 ns
77 K, homogeneous full width: 0.0129 cm^-1
77 K, false lifetime read from width: 0.4124 ns
300 K, low-mode occupation: 0.5755
300 K, T1: 0.546 ns
300 K, pure dephasing rate: 27.285 1/ns
300 K, weak-coupling dephasing estimate: 32.167 1/ns
300 K, T2 from formula: 0.0355 ns
300 K, T2 from master equation: 0.0355 ns
300 K, homogeneous full width: 0.2994 cm^-1
300 K, false lifetime read from width: 0.0177 ns
300 K, bend occupation: 0.0512
300 K, upward/downward stretch rate: 4.23e-05
Dephasing is 10% of relaxation part at: 46.3 K
T2 equals T1 at: 71.3 K
Ensemble 1/e time with static spread, 0 K: 1.77 ps
Echo test, signal / relaxation-only value: 1.0000
Echo test, free signal / relaxation-only value: 0.0796
\end{verbatim}
